# Clamped-ion and internal-relaxation parts of the wurtzite piezoelectric constant e33: test program

```python
# Result under test, for wurtzite at fixed a and zero macroscopic field:
#   e33 = e33_clamped - K * Z * du/dstrain,   K = 4 e / (sqrt(3) a^2)
# strain = relative change of c; u = axial bond length / c;
# Z = Born charge of the cation along c (units of e);
# e33_clamped = dP/dstrain at fixed u; +c points from cation to anion
# along the axial bond.
# The test crystal is an sp3 nearest-neighbour tight-binding model. Its
# polarization is a Berry phase, with orbitals taken as centred on atoms.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

E_CHARGE = const.e
A_MODEL = 3.1                                # angstrom
C_MODEL = A_MODEL * np.sqrt(8 / 3)
BOND0 = 3 * C_MODEL / 8
LATTICE = np.array([[A_MODEL / 2, -A_MODEL * np.sqrt(3) / 2, 0],
                    [A_MODEL / 2, A_MODEL * np.sqrt(3) / 2, 0],
                    [0, 0, C_MODEL]])
PLANAR = np.array([[1/3, 2/3], [2/3, 1/3], [1/3, 2/3], [2/3, 1/3]])
HBAR2_M = const.hbar**2 / (const.m_e * E_CHARGE) * 1e20   # eV angstrom^2
SS, SP, PPS, PPP = -1.32, 1.42, 2.22, -0.63  # hopping coefficients
CAT_S, CAT_P, AN_S, AN_P = -10.0, -5.0, -26.0, -14.0      # eV
ONSITE = np.array([CAT_S] + [CAT_P] * 3 + [CAT_S] + [CAT_P] * 3
                  + [AN_S] + [AN_P] * 3 + [AN_S] + [AN_P] * 3)
K_MODEL = 4 * E_CHARGE / (np.sqrt(3) * (A_MODEL * 1e-10)**2)


def heights(u):
    """Fractional heights: cation 1, cation 2, anion 1, anion 2."""
    return np.array([0.0, 0.5, u, 0.5 + u])


def find_bonds():
    pos = np.column_stack([PLANAR, heights(3 / 8)])
    found = []
    for i, j in itertools.product((0, 1), (2, 3)):
        for shift in itertools.product((-1, 0, 1), repeat=3):
            d = (pos[j] + np.array(shift) - pos[i]) @ LATTICE
            if np.linalg.norm(d) < 1.1 * BOND0:
                found.append((i, j, np.array(shift)))
    return found


BONDS = find_bonds()
assert len(BONDS) == 8


def bond_vectors(z, strain, size=1.0):
    pos = np.column_stack([PLANAR, z])
    frac = np.array([pos[j] + shift - pos[i] for i, j, shift in BONDS])
    cell = LATTICE * size
    cell[2] = cell[2] * (1 + strain)
    return frac, frac @ cell


def electrons(z, strain=0.0, hop=1.0, mesh=(4, 16), size=1.0):
    """Band energy per cell (eV), dipole per cell / (e c), gap (eV),
    and largest distance of the summed electron centres from the anions."""
    n, nz = mesh
    k = np.array([[i / n, j / n, m / nz] for i in range(n)
                  for j in range(n) for m in range(nz)])
    ham = np.zeros((len(k), 16, 16), complex)
    ham[:, range(16), range(16)] = ONSITE
    frac, cart = bond_vectors(z, strain, size)
    for (i, j, _), df, dc in zip(BONDS, frac, cart):
        length = np.linalg.norm(dc)
        line = dc / length
        block = np.zeros((4, 4))
        block[0, 0] = SS
        block[0, 1:] = SP * line
        block[1:, 0] = -SP * line
        block[1:, 1:] = PPP * np.eye(3) + (PPS - PPP) * np.outer(line, line)
        block *= hop * HBAR2_M / length**2
        term = np.exp(2j * np.pi * (k @ df))[:, None, None] * block
        ham[:, 4*i:4*i+4, 4*j:4*j+4] += term
        ham[:, 4*j:4*j+4, 4*i:4*i+4] += term.conj().transpose(0, 2, 1)
    level, vec = np.linalg.eigh(ham)
    occ = vec[:, :, :8].reshape(n * n, nz, 16, 8)
    nxt = np.roll(occ, -1, axis=1).copy()
    nxt[:, -1] = np.exp(-2j * np.pi * np.repeat(z, 4))[:, None] * occ[:, 0]
    overlap = occ.conj().transpose(0, 1, 3, 2) @ nxt
    loop = np.prod(np.linalg.det(overlap), axis=1)
    # electron centres are measured from the anions to fix the branch
    anchor = 4 * (z[2] + z[3])
    offset = -np.angle(loop * np.exp(2j * np.pi * anchor)) / (2 * np.pi)
    centres = anchor + offset.mean()
    dipole = 3 * (z[0] + z[1]) + 5 * (z[2] + z[3]) - 2 * centres
    energy = 2 * level[:, :8].sum() / len(k)
    gap = level[:, 8].min() - level[:, 7].max()
    return energy, dipole, gap, np.abs(offset).max()


def polarization(z, strain=0.0, **options):
    """C/m^2; the cell area does not change with strain along c."""
    return K_MODEL / 2 * electrons(z, strain, **options)[1]


STEP = 1e-3
# Pair repulsion ~ d^-8, with strength set by zero pressure at ideal shape.
ideal = heights(3 / 8)
slope_size = (electrons(ideal, size=1 + STEP)[0]
              - electrons(ideal, size=1 - STEP)[0]) / (2 * STEP)
REPULSION = slope_size / 8 / len(BONDS)      # eV per bond
assert REPULSION > 0


def total_energy(strain, u):
    z = heights(u)
    d = np.linalg.norm(bond_vectors(z, strain)[1], axis=1)
    return electrons(z, strain)[0] + REPULSION * np.sum((BOND0 / d)**8)


def relax(strain):
    u = 3 / 8
    for _ in range(6):
        up, mid, down = [total_energy(strain, u + s)
                         for s in (STEP, 0.0, -STEP)]
        curvature = (up - 2 * mid + down) / STEP**2
        assert curvature > 0
        move = -(up - down) / (2 * STEP) / curvature
        u += move
        if abs(move) < 1e-10:
            break
    assert abs(move) < 1e-8
    return u, curvature


def clamped(u, **options):
    z = heights(u)
    return (polarization(z, STEP, **options)
            - polarization(z, -STEP, **options)) / (2 * STEP)


def born_plain(u, atom, step, **options):
    """Move one atom only, at fixed cell; error of order step^2."""
    move = np.zeros(4)
    move[atom] = step
    z = heights(u)
    return (electrons(z + move, **options)[1]
            - electrons(z - move, **options)[1]) / (2 * step)


def born(u, atom, **options):
    """Two step lengths combined so that the step^2 error cancels."""
    return (4 * born_plain(u, atom, STEP / 2, **options)
            - born_plain(u, atom, STEP, **options)) / 3


# Direct road: relax at finite strain and difference the polarization.
DS = 0.002
u0, curvature = relax(0.0)
u_plus, u_minus = relax(DS)[0], relax(-DS)[0]
p_plus = polarization(heights(u_plus), DS)
p_minus = polarization(heights(u_minus), -DS)
p_zero = polarization(heights(u0))
e33_direct = (p_plus - p_minus) / (2 * DS)
slope_direct = (u_plus - u_minus) / (2 * DS)
second_order = (p_plus + p_minus - 2 * p_zero) / DS**2

# Assembled road: clamped term, one-atom Born charge, energy curvatures.
mixed = sum(s * t * total_energy(s * STEP, u0 + t * STEP)
            for s in (1, -1) for t in (1, -1)) / (4 * STEP**2)
slope_curv = -mixed / curvature
e33_clamped = clamped(u0)
z_cation, z_anion = born(u0, 0), born(u0, 2)
plain_sum = born_plain(u0, 0, STEP) + born_plain(u0, 2, STEP)
e33_internal = -K_MODEL * z_cation * slope_curv
e33_sum = e33_clamped + e33_internal
gap, spread = electrons(heights(u0))[2:]
assert gap > 1 and spread < 0.45
assert abs(z_cation + z_anion) < 1e-6
assert abs(slope_direct - slope_curv) < 1e-3
assert abs(e33_direct - e33_sum) < 1e-3 * K_MODEL

# Holding the axial bond length instead of u gives another split.
e33_length = (polarization(heights(u0 / (1 + STEP)), STEP)
              - polarization(heights(u0 / (1 - STEP)), -STEP)) / (2 * STEP)
assert abs(e33_length - (e33_clamped + K_MODEL * z_cation * u0)) \
    < 1e-3 * K_MODEL

# Finer mesh, at the same u and the same slope.
fine = dict(mesh=(6, 24))
e33_fine = clamped(u0, **fine) - K_MODEL * born(u0, 0, **fine) * slope_curv
assert abs(e33_fine - e33_sum) < 0.1

# Weak covalency: n electrons per bond pass from anion to cation.
weak = dict(hop=0.03, mesh=(4, 24))
unit = weak["hop"] * HBAR2_M / BOND0**2
n_bond = 2 * unit**2 * (SS**2 / (CAT_S - AN_S)**2 + SP**2 / (CAT_P - AN_S)**2
                       + SP**2 / (CAT_S - AN_P)**2
                       + (PPS**2 + 2 * PPP**2) / (CAT_P - AN_P)**2)
z_weak = born(3 / 8, 0, **weak)
e_weak = clamped(3 / 8, **weak)
assert abs((z_weak - 3) / (4 * n_bond / 3) - 1) < 0.03
assert abs(e_weak / (-4 * K_MODEL * n_bond / 3) - 1) < 0.03


# Equal central springs on the ideal crystal, minimized numerically.
def spring_u(strain):
    def energy(u):
        d = np.linalg.norm(bond_vectors(heights(u), strain)[1], axis=1)
        return np.sum((d - BOND0)**2)
    return brentq(lambda u: energy(u + 1e-4) - energy(u - 1e-4),
                  0.36, 0.39, xtol=1e-13)


slope_spring = (spring_u(STEP) - spring_u(-STEP)) / (2 * STEP)
assert abs(slope_spring + 0.25) < 1e-3

# Worked example: rough typical values for an AlN resonator film.
a_nm, c_nm, z_ex, slope_ex, clamped_ex = 0.31, 0.50, 2.7, -0.18, -0.5
strain_ex, u_ex = 1e-3, 0.38
k_ex = 4 * E_CHARGE / (np.sqrt(3) * (a_nm * 1e-9)**2)
internal_ex = -k_ex * z_ex * slope_ex
e33_ex = clamped_ex + internal_ex
p_ex = e33_ex * strain_ex


def point_charge_p(strain, u):
    """Dipole of four point charges divided by the cell volume."""
    height = c_nm * 1e-9 * (1 + strain)
    area = np.linalg.norm(np.cross([a_nm, 0, 0],
                                   [-a_nm/2, a_nm*np.sqrt(3)/2, 0])) * 1e-18
    charge = z_ex * E_CHARGE * np.array([1, 1, -1, -1])
    return charge @ (heights(u) * height) / (area * height)


dp_points = (point_charge_p(strain_ex, u_ex + slope_ex * strain_ex)
             - point_charge_p(0, u_ex))
assert abs(dp_points / strain_ex / internal_ex - 1) < 1e-8

# Sizes of neglected effects, from further rough values.
eps_r, c33, breakdown = 10.0, 390e9, 10.0    # -, Pa, MV/cm
e31, contraction = -0.6, 0.2                 # C/m^2, -
pyro, heating = 7e-6, 50.0                   # C/(m^2 K), K
f_drive, f_to = 2e9, 18e12                   # Hz
mass = 27 * 14 / (27 + 14) * const.atomic_mass
field = p_ex / (const.epsilon_0 * eps_r)     # V/m
field_shift = z_ex * E_CHARGE * field / (mass * (2 * np.pi * f_to)**2)
strain_shift = slope_ex * strain_ex * c_nm * 1e3          # pm
stiff = e33_ex**2 / (const.epsilon_0 * eps_r * c33)
lateral = -2 * e31 * contraction
nonlinear = 0.5 * second_order * strain_ex / e33_direct

print("TEST CRYSTAL (model parameters)")
print(f"a = {A_MODEL:.2f} angstrom, c = {C_MODEL:.3f} angstrom")
print(f"on-site cation s, p = {CAT_S:.0f}, {CAT_P:.0f} eV")
print(f"on-site anion s, p = {AN_S:.0f}, {AN_P:.0f} eV")
print(f"hopping coefficients ss, sp = {SS}, {SP}")
print(f"hopping coefficients pp sigma, pi = {PPS}, {PPP}")
print(f"repulsion per bond = {REPULSION:.3f} eV")
print(f"smallest gap on mesh = {gap:.2f} eV")
print(f"relaxed u = {u0:.5f}")
print(f"K = {K_MODEL:.4f} C/m^2")
print(f"Born charge cation, anion = {z_cation:.4f}, {z_anion:.4f} e")
print(f"their sum: one step {plain_sum:.1e}, "
      f"two steps {z_cation + z_anion:.1e} e")
print(f"du/dstrain, direct relaxation = {slope_direct:.5f}")
print(f"du/dstrain, energy curvatures = {slope_curv:.5f}")
print(f"clamped-ion e33 = {e33_clamped:.4f} C/m^2")
print(f"internal e33 = {e33_internal:.4f} C/m^2")
print(f"sum of both parts = {e33_sum:.4f} C/m^2")
print(f"e33 from direct relaxation = {e33_direct:.4f} C/m^2")
print(f"e33 parts on finer mesh = {e33_fine:.4f} C/m^2")
print(f"e33 at fixed axial bond length = {e33_length:.4f} C/m^2")
print(f"du/dstrain, central springs = {slope_spring:.5f}")
print("WEAK-COVALENCY LIMIT")
print(f"hopping factor = {weak['hop']}")
print(f"electrons passed per bond n = {n_bond:.6f}")
print(f"Z - 3: computed {z_weak-3:.6f}, 4n/3 = {4*n_bond/3:.6f}")
print(f"clamped e33 / K: computed {e_weak/K_MODEL:.6f}")
print("AlN FILM (rough typical inputs)")
print(f"a = {a_nm:.2f} nm, c = {c_nm:.2f} nm, Z = {z_ex} e")
print(f"du/dstrain = {slope_ex}, strain = {100*strain_ex:.1f} %")
print(f"K = {k_ex:.3f} C/m^2")
print(f"clamped-ion e33 = {clamped_ex:.2f} C/m^2")
print(f"internal e33 = {internal_ex:.3f} C/m^2")
print(f"total e33 = {e33_ex:.3f} C/m^2 = {100*e33_ex:.1f} uC/cm^2")
print(f"short-circuit polarization change = {100*p_ex:.4f} uC/cm^2")
print(f"anion shift from change of u = {strain_shift:.4f} pm")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"relative permittivity = {eps_r:.0f}, C33 = {c33/1e9:.0f} GPa")
print(f"open-circuit field = {field/1e8:.3f} MV/cm")
print(f"rough breakdown field = {breakdown:.0f} MV/cm")
print(f"open-circuit polarization change = {100*p_ex/eps_r:.4f} uC/cm^2")
print(f"sublattice shift by that field = {field_shift*1e12:.4f} pm")
print(f"piezoelectric stiffening of C33 = {100*stiff:.2f} %")
print(f"rough e31 = {e31} C/m^2, contraction ratio = {contraction}")
print(f"free sides would add to e33: {lateral:.3f} C/m^2")
print(f"rough pyroelectric size = {pyro*1e6:.0f} uC/(m^2 K)")
print(f"{heating:.0f} K heating: {100*pyro*heating:.4f} uC/cm^2")
print(f"drive = {f_drive/1e9:.0f} GHz, TO mode = {f_to/1e12:.0f} THz")
print(f"undamped amplitude correction, (drive/TO)^2 = {(f_drive/f_to)**2:.1e}")
print(f"slope error 0.01 changes e33 by {k_ex*z_ex*0.01:.3f} C/m^2")
print(f"nonlinear share, test crystal = {100*nonlinear:.3f} %")
print("done: every assertion held")
```

Running it gives:

```
TEST CRYSTAL (model parameters)
a = 3.10 angstrom, c = 5.062 angstrom
on-site cation s, p = -10, -5 eV
on-site anion s, p = -26, -14 eV
hopping coefficients ss, sp = -1.32, 1.42
hopping coefficients pp sigma, pi = 2.22, -0.63
repulsion per bond = 2.776 eV
smallest gap on mesh = 9.25 eV
relaxed u = 0.37500
K = 3.8502 C/m^2
Born charge cation, anion = 2.5972, -2.5972 e
their sum: one step -1.0e-05, two steps -2.9e-11 e
du/dstrain, direct relaxation = -0.21231
du/dstrain, energy curvatures = -0.21233
clamped-ion e33 = -1.1596 C/m^2
internal e33 = 2.1232 C/m^2
sum of both parts = 0.9636 C/m^2
e33 from direct relaxation = 0.9634 C/m^2
e33 parts on finer mesh = 0.9614 C/m^2
e33 at fixed axial bond length = 2.5902 C/m^2
du/dstrain, central springs = -0.25000
WEAK-COVALENCY LIMIT
hopping factor = 0.03
electrons passed per bond n = 0.001674
Z - 3: computed 0.002206, 4n/3 = 0.002232
clamped e33 / K: computed -0.002212
AlN FILM (rough typical inputs)
a = 0.31 nm, c = 0.50 nm, Z = 2.7 e
du/dstrain = -0.18, strain = 0.1 %
K = 3.850 C/m^2
clamped-ion e33 = -0.50 C/m^2
internal e33 = 1.871 C/m^2
total e33 = 1.371 C/m^2 = 137.1 uC/cm^2
short-circuit polarization change = 0.1371 uC/cm^2
anion shift from change of u = -0.0900 pm
NEGLECTED EFFECTS (rough inputs)
relative permittivity = 10, C33 = 390 GPa
open-circuit field = 0.155 MV/cm
rough breakdown field = 10 MV/cm
open-circuit polarization change = 0.0137 uC/cm^2
sublattice shift by that field = 0.0342 pm
piezoelectric stiffening of C33 = 5.44 %
rough e31 = -0.6 C/m^2, contraction ratio = 0.2
free sides would add to e33: 0.240 C/m^2
rough pyroelectric size = 7 uC/(m^2 K)
50 K heating: 0.0350 uC/cm^2
drive = 2 GHz, TO mode = 18 THz
undamped amplitude correction, (drive/TO)^2 = 1.2e-08
slope error 0.01 changes e33 by 0.104 C/m^2
nonlinear share, test crystal = -0.425 %
done: every assertion held
```
